**Null states and relaxation of a one-phonon collision operator**

For nondegenerate electrons and a single phonon of energy $\hbar\omega$, the collision operator $Q$ annihilates $e^{-\beta E}g(E)$ whenever $g$ has period $\hbar\omega$; here $E$ is the electron energy and $\beta$ the inverse thermal energy. The program asserts that the collision term vanishes for a periodic $g$ when Gaussian-smeared delta functions are extrapolated to zero width, and that it does not vanish for a nonperiodic one. For an ellipsoidal band with two ladders it finds two null states, with or without elastic scattering, and it confirms the dissipation identity. It also asserts six null states per ladder when only opposite valleys are coupled, and one when perpendicular valleys are coupled. On a 60-point energy grid, a phonon of 12 steps leaves 12 null states; adding a phonon of 9 or 7 steps leaves 3 or 1. Time evolution of the silicon-like example agrees with the projection formula, and injection at 0.185, 0.200 and 0.235 eV gives final mean energies of 0.0250, 0.0326 and 0.0645 eV at the same lattice temperature. The sizes of the neglected effects are printed as estimates and are not asserted.

## Check in Python

```python
"""
Result under test: for nondegenerate electrons and ONE phonon of fixed energy,
the collision operator Q annihilates f = exp(-beta*energy) * g(energy) for every
g whose period is the phonon energy. With positive coupling there are no others.

Symbols: beta = inverse thermal energy, N = Bose occupation of the phonon,
K = symmetric coupling, M = exp(-beta*energy), ladder = set of energies
offset + n*phonon energy, rung = one member of a ladder.
Q f(i) = sum_j weight_j K_ij [s(j->i) f_j - s(i->j) f_i],
where s = N+1 for emission and N for absorption.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm


def bose(x):
    return 1.0 / np.expm1(x)


def optical_operator(energy, weight, coupling, phonon, beta):
    """Matrix of Q acting on the occupation per state."""
    change = energy[None, :] - energy[:, None]
    allowed = np.isclose(np.abs(change), phonon, rtol=0, atol=1e-6 * phonon)
    n_ph = bose(beta * phonon)
    rate = coupling * allowed * np.where(change < 0, n_ph + 1, n_ph)
    return rate.T * weight[None, :] - np.diag(rate @ weight)


def spectrum(operator, energy, weight, beta):
    """Eigenvalues in the inner product sum(weight*f*g/M)."""
    scale = np.sqrt(weight) * np.exp(0.5 * beta * energy)
    sym = scale[:, None] * operator / scale[None, :]
    assert np.max(np.abs(sym - sym.T)) < 1e-10 * np.max(np.abs(sym))
    return np.linalg.eigvalsh(0.5 * (sym + sym.T))


def zero_modes(operator, energy, weight, beta):
    values = np.abs(spectrum(operator, energy, weight, beta))
    return int(np.sum(values < 1e-10 * values.max()))


# --- Continuous operator, delta functions as narrow Gaussians -------------
# Phonon energy is 1 here; coupling 1/(q^2 + 0.5), band energy k^2.
beta_t = 2.3
n_t = bose(beta_t)
mu, mu_w = np.polynomial.legendre.leggauss(40)
e_grid = np.linspace(0.0, 4.0, 8001)
e_step = e_grid[1] - e_grid[0]


def smeared_residual(g, e0, width):
    """Net collision term divided by the loss term at energy e0."""
    q2 = e0 + e_grid[:, None] - 2 * np.sqrt(e0 * e_grid)[:, None] * mu
    measure = np.sqrt(e_grid) * ((1 / (q2 + 0.5)) @ mu_w) * e_step

    def delta(x):
        return np.exp(-0.5 * (x / width)**2) / (width * np.sqrt(2 * np.pi))

    inward = (n_t + 1) * delta(e0 - e_grid + 1) + n_t * delta(e0 - e_grid - 1)
    outward = (n_t + 1) * delta(e_grid - e0 + 1) + n_t * delta(e_grid - e0 - 1)
    gain = np.sum(measure * inward * np.exp(-beta_t * e_grid) * g(e_grid))
    loss = np.sum(measure * outward) * np.exp(-beta_t * e0) * g(e0)
    return (gain - loss) / loss


def sharp_limit(g, e0):
    # Away from the emission threshold e0 = 1 the leading width error is
    # quadratic, so it is removed by extrapolation.
    return (4 * smeared_residual(g, e0, 0.01)
            - smeared_residual(g, e0, 0.02)) / 3


periodic_residual = sharp_limit(lambda e: 1 + 0.5 * np.sin(2 * np.pi * e), 1.3)
control_residual = sharp_limit(lambda e: 1 + 0.5 * np.sin(1.4 * np.pi * e), 1.3)
assert abs(periodic_residual) < 5e-4
assert abs(control_residual) > 0.1

# --- Ellipsoidal band, directions resolved, two separate ladders ----------
mu4, w4 = np.polynomial.legendre.leggauss(4)
phi = 2 * np.pi * np.arange(6) / 6
sin4 = np.sqrt(1 - mu4**2)
directions = np.array([[s * np.cos(p), s * np.sin(p), m]
                       for m, s in zip(mu4, sin4) for p in phi])
dir_weight = np.repeat(w4, 6) / 12
shells = np.concatenate([0.3 + np.arange(5), 0.7 + np.arange(5)])
e_dir = np.repeat(shells, len(directions))
n_dir = np.tile(directions, (len(shells), 1))
weight_dir = np.sqrt(e_dir) * np.tile(dir_weight, len(shells))
k_dir = np.sqrt(2 * e_dir)[:, None] * np.sqrt([0.2, 0.2, 1.0]) * n_dir
q2_dir = np.sum((k_dir[:, None, :] - k_dir[None, :, :])**2, axis=2)
K_dir = 1 / (q2_dir + 0.5)
Q_dir = optical_operator(e_dir, weight_dir, K_dir, 1.0, beta_t)
same_shell = np.isclose(e_dir[:, None], e_dir[None, :])
elastic_rate = K_dir * same_shell
Q_elastic = elastic_rate * weight_dir - np.diag(elastic_rate @ weight_dir)
modes_optical = zero_modes(Q_dir, e_dir, weight_dir, beta_t)
modes_elastic = zero_modes(Q_dir + Q_elastic, e_dir, weight_dir, beta_t)
assert modes_optical == 2 and modes_elastic == 2
M_dir = np.exp(-beta_t * e_dir)
comb = M_dir * (1 + 0.5 * np.sin(2 * np.pi * e_dir))
tilted = M_dir * (1 + 0.3 * n_dir[:, 2])
assert np.max(np.abs((Q_dir + Q_elastic) @ comb)) < 1e-12
assert np.max(np.abs(Q_dir @ tilted)) > 1e-3

# --- Dissipation identity with an arbitrary positive distribution ---------
rng = np.random.default_rng(4)
h = rng.uniform(0.2, 3.0, len(e_dir))
direct = np.sum(weight_dir * (Q_dir @ (M_dir * h)) * np.arctan(h))
change = e_dir[None, :] - e_dir[:, None]
s_out = ((n_t + 1) * np.isclose(change, -1.0) + n_t * np.isclose(change, 1.0))
pair = (weight_dir * M_dir)[:, None] * weight_dir * K_dir * s_out
dh = h[None, :] - h[:, None]
da = np.arctan(h)[None, :] - np.arctan(h)[:, None]
quadratic = -0.5 * np.sum(pair * dh * da)
assert direct < 0 and abs(direct / quadratic - 1) < 1e-9

# --- Valley connectivity: six valleys on +-x, +-y, +-z, one ladder --------
rungs_v = 8
e_val = np.tile(0.3 + np.arange(rungs_v), 6)
weight_val = np.sqrt(e_val)
opposite = np.kron(np.eye(3), np.array([[0, 1], [1, 0]]))
perpendicular = 1 - np.eye(6) - opposite


def valley_modes(adjacency):
    K = np.kron(adjacency, np.ones((rungs_v, rungs_v)))
    Q = optical_operator(e_val, weight_val, K, 1.0, beta_t)
    return zero_modes(Q, e_val, weight_val, beta_t)


modes_opposite = valley_modes(opposite)
modes_perpendicular = valley_modes(perpendicular)
modes_both = valley_modes(opposite + perpendicular)
assert modes_opposite == 6
assert modes_perpendicular == 1 and modes_both == 1
# Explicit period-two state: alternating values on opposite valleys.
valley_sign = np.repeat(np.tile([1, -1], 3), rungs_v)
rung_sign = np.tile((-1)**np.arange(rungs_v), 6)
alternating = np.exp(-beta_t * e_val) * (1 + 0.5 * valley_sign * rung_sign)
ones_v = np.ones((rungs_v, rungs_v))
Q_opp = optical_operator(e_val, weight_val, np.kron(opposite, ones_v),
                         1.0, beta_t)
Q_perp = optical_operator(e_val, weight_val, np.kron(perpendicular, ones_v),
                          1.0, beta_t)
assert np.max(np.abs(Q_opp @ alternating)) < 1e-12
assert np.max(np.abs(Q_perp @ alternating)) > 1e-3

# --- Two phonons on a grid of energies ------------------------------------
e_two = np.arange(60) + 0.5
weight_two = np.sqrt(e_two)
K_two = np.ones((60, 60))


def phonon_modes(steps):
    Q = sum(optical_operator(e_two, weight_two, K_two, s, 0.2) for s in steps)
    return zero_modes(Q, e_two, weight_two, 0.2)


modes_12 = phonon_modes([12])
modes_12_9 = phonon_modes([12, 9])
modes_12_7 = phonon_modes([12, 7])
assert (modes_12, modes_12_9, modes_12_7) == (12, 3, 1)

# --- Worked example: regime of electrons in silicon (rough parameters) ----
temperature = 300.0          # K
phonon_eV = 0.06
rate_const = 5.0             # 1/ps, multiplies sqrt(final energy/phonon energy)
injection_eV = 0.20
kT = const.k * temperature / const.e
beta = 1 / kT
n_ph = bose(beta * phonon_eV)
rung = np.arange(25)


def ladder(offset):
    return offset + phonon_eV * rung


def stationary(offset, alpha=0.0):
    """Projection formula: rung populations, summing to one."""
    e = ladder(offset)
    dos = np.sqrt(e * (1 + alpha * e)) * (1 + 2 * alpha * e)
    p = dos * np.exp(-beta * e)
    return p / p.sum()


def evolve(energy_in, time_ps):
    """Rung populations by time evolution from one occupied rung."""
    start = int(np.floor(energy_in / phonon_eV))
    e = ladder(energy_in - start * phonon_eV)
    w = np.sqrt(e / phonon_eV)
    Q = optical_operator(e, w, rate_const * np.ones((25, 25)), phonon_eV, beta)
    gap = -np.sort(spectrum(Q, e, w, beta))[-2]
    p0 = np.zeros(25)
    p0[start] = 1.0
    return e, expm(time_ps * w[:, None] * Q / w[None, :]) @ p0, gap


cases = []
for energy_in in (0.185, injection_eV, 0.235):
    e_l, p_late, gap = evolve(energy_in, 30.0)
    assert np.max(np.abs(p_late - stationary(e_l[0]))) < 1e-8
    cases.append((energy_in, e_l[0], p_late @ e_l, gap))
e_l, p_late, gap = evolve(injection_eV, 30.0)
mean_late = p_late @ e_l
mean_early = evolve(injection_eV, 0.2)[1] @ e_l
occupation_ratio = (p_late[1] / np.sqrt(e_l[1])) / (p_late[0] / np.sqrt(e_l[0]))
assert abs(occupation_ratio / np.exp(-beta * phonon_eV) - 1) < 1e-7
assert max(c[2] for c in cases) - min(c[2] for c in cases) > 0.005

# Summing the ladders with thermal weights must recover the full Maxwellian.
x, xw = np.polynomial.legendre.leggauss(40)
x, xw = 0.5 * (x + 1), 0.5 * xw
norm_sum = energy_sum = 0.0
for xi, wi in zip(x, xw):
    e_x = ladder(phonon_eV * xi**2)
    boltz = np.sqrt(e_x) * np.exp(-beta * e_x) * 2 * phonon_eV * xi * wi
    norm_sum += boltz.sum()
    energy_sum += boltz @ e_x
assert abs(norm_sum / (0.5 * np.sqrt(np.pi) * kT**1.5) - 1) < 1e-8
assert abs(energy_sum / norm_sum / (1.5 * kT) - 1) < 1e-8

# --- Size of neglected effects, with rough silicon-like inputs ------------
# The relative strength of the second phonon is an assumed value.
mass_l, mass_t = 0.92, 0.19
mass_d = (mass_l * mass_t**2)**(1 / 3)
density_cm3, packet_eV = 1e15, 0.005
dos_si = (6 * (2 * mass_d * const.m_e)**1.5 * np.sqrt(e_l * const.e)
          / (2 * np.pi**2 * const.hbar**3))
states_cm3 = dos_si * const.e * 1e-6 * packet_eV
filling_final = np.max(density_cm3 * p_late / states_cm3)
filling_start = density_cm3 / states_cm3[3]

alpha = 0.5                  # 1/eV, nonparabolicity
mean_nonpar = stationary(e_l[0], alpha) @ e_l

sound, acoustic_rate = 9000.0, 2.0   # m/s, 1/ps


def acoustic_exchange(mass):
    """Phonon energies (eV) over isotropic scattering angles."""
    p = np.sqrt(2 * mass * const.m_e * mean_late * const.e)
    return sound * p * np.sqrt(2 * (1 - mu)) / const.e


def rms(values):
    return np.sqrt(0.5 * mu_w @ values**2)


# Rough loss rate of the first Fourier harmonic of g in the ladder offset,
# taken at the mean energy with a constant acoustic rate.
ac_loss = acoustic_rate * 0.5 * mu_w @ (
    1 - np.cos(2 * np.pi * acoustic_exchange(mass_d) / phonon_eV))


def phonon_rate(e, energy_ph, strength):
    n = bose(beta * energy_ph)
    down = np.sqrt(np.maximum(e - energy_ph, 0) / phonon_eV)
    up = np.sqrt((e + energy_ph) / phonon_eV)
    return strength * ((n + 1) * down + n * up)


main_rate = phonon_rate(e_l, phonon_eV, rate_const)
event_rate = p_late @ main_rate
spread_eV = 0.002
disp_loss = event_rate * (1 - np.exp(-0.5 * (2 * np.pi * spread_eV
                                             / phonon_eV)**2))
second_eV, second_strength = 0.019, 0.1
escape_rate = p_late @ phonon_rate(e_l, second_eV,
                                   second_strength * rate_const)
hbar_eVps = const.hbar / const.e * 1e12

print(f"Periodic g, residual/loss, sharp limit: {periodic_residual:.1e}")
print(f"Nonperiodic g, residual/loss: {control_residual:.3f}")
print(f"Null states, two ladders, optical only: {modes_optical}")
print(f"Null states, two ladders, plus elastic: {modes_elastic}")
print(f"Dissipation, direct and pair sum: {direct:.6f} {quadratic:.6f}")
print(f"Null states, opposite valleys only: {modes_opposite}")
print(f"Null states, perpendicular valleys only: {modes_perpendicular}")
print(f"Null states, both valley types: {modes_both}")
print(f"Null states, phonon of 12 grid steps: {modes_12}")
print(f"Null states, phonons of 12 and 9 steps: {modes_12_9}")
print(f"Null states, phonons of 12 and 7 steps: {modes_12_7}")
print(f"Temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"Phonon energy: {phonon_eV:.3f} eV; occupation N: {n_ph:.4f}")
print(f"Rate constant: {rate_const:.1f} 1/ps")
print(f"Injection energy: {injection_eV:.3f} eV; offset: {e_l[0]:.3f} eV")
for i in range(4):
    print(f"Final rung {i}: {e_l[i]:.3f} eV, population {p_late[i]:.5f}")
print(f"Occupation ratio of rungs 1 and 0: {occupation_ratio:.5f}")
print(f"Mean energy after 0.2 ps: {mean_early:.5f} eV")
print(f"Final mean energy: {mean_late:.5f} eV")
print(f"  as temperature 2E/3k: {mean_late / 1.5 / kT * temperature:.1f} K")
print(f"Maxwellian mean energy: {1.5 * kT:.5f} eV")
for energy_in, offset, mean, gap_c in cases:
    print(f"Injected {energy_in:.3f} eV: offset {offset:.3f} eV, "
          f"mean {mean:.5f} eV, slowest rate {gap_c:.3f} 1/ps")
print(f"Density: {density_cm3:.1e} cm^-3; packet width: {packet_eV:.3f} eV")
print(f"Masses l, t, density-of-states: {mass_l} {mass_t} {mass_d:.3f} m_e")
print(f"Largest occupation, start: {filling_start:.2e}")
print(f"Largest occupation, final: {filling_final:.2e}")
print(f"Nonparabolicity: {alpha} 1/eV; mean energy: {mean_nonpar:.5f} eV")
print(f"Sound speed: {sound:.0f} m/s; acoustic rate: {acoustic_rate} 1/ps")
print(f"Acoustic rms exchange: {rms(acoustic_exchange(mass_d)):.5f} eV")
print(f"  with light mass: {rms(acoustic_exchange(mass_t)):.5f} eV")
print(f"  with heavy mass: {rms(acoustic_exchange(mass_l)):.5f} eV")
print(f"First-harmonic loss, acoustic: {ac_loss:.3f} 1/ps")
print(f"Optical events per electron, final: {event_rate:.3f} 1/ps")
print(f"Phonon energy spread (rms): {spread_eV:.3f} eV")
print(f"First-harmonic loss, dispersion: {disp_loss:.4f} 1/ps")
print(f"Second phonon: {second_eV} eV; relative strength: {second_strength}")
print(f"Ladder escape by second phonon, final: {escape_rate:.3f} 1/ps")
print(f"Broadening hbar*rate at injection: {hbar_eVps * main_rate[3]:.5f} eV")
print(f"Broadening hbar*rate at rung 0: {hbar_eVps * main_rate[0]:.5f} eV")
print("success")
```

It prints:

```
Periodic g, residual/loss, sharp limit: -1.4e-06
Nonperiodic g, residual/loss: 0.860
Null states, two ladders, optical only: 2
Null states, two ladders, plus elastic: 2
Dissipation, direct and pair sum: -0.013955 -0.013955
Null states, opposite valleys only: 6
Null states, perpendicular valleys only: 1
Null states, both valley types: 1
Null states, phonon of 12 grid steps: 12
Null states, phonons of 12 and 9 steps: 3
Null states, phonons of 12 and 7 steps: 1
Temperature: 300 K; kT: 0.02585 eV
Phonon energy: 0.060 eV; occupation N: 0.1089
Rate constant: 5.0 1/ps
Injection energy: 0.200 eV; offset: 0.020 eV
Final rung 0: 0.020 eV, population 0.81616
Final rung 1: 0.080 eV, population 0.16027
Final rung 2: 0.140 eV, population 0.02082
Final rung 3: 0.200 eV, population 0.00244
Occupation ratio of rungs 1 and 0: 0.09818
Mean energy after 0.2 ps: 0.12941 eV
Final mean energy: 0.03263 eV
  as temperature 2E/3k: 252.4 K
Maxwellian mean energy: 0.03878 eV
Injected 0.185 eV: offset 0.005 eV, mean 0.02505 eV, slowest rate 1.836 1/ps
Injected 0.200 eV: offset 0.020 eV, mean 0.03263 eV, slowest rate 2.952 1/ps
Injected 0.235 eV: offset 0.055 eV, mean 0.06447 eV, slowest rate 4.165 1/ps
Density: 1.0e+15 cm^-3; packet width: 0.005 eV
Masses l, t, density-of-states: 0.92 0.19 0.321 m_e
Largest occupation, start: 6.00e-05
Largest occupation, final: 1.55e-04
Nonparabolicity: 0.5 1/eV; mean energy: 0.03363 eV
Sound speed: 9000 m/s; acoustic rate: 2.0 1/ps
Acoustic rms exchange: 0.00440 eV
  with light mass: 0.00338 eV
  with heavy mass: 0.00744 eV
First-harmonic loss, acoustic: 0.207 1/ps
Optical events per electron, final: 1.340 1/ps
Phonon energy spread (rms): 0.002 eV
First-harmonic loss, dispersion: 0.0291 1/ps
Second phonon: 0.019 eV; relative strength: 0.1
Ladder escape by second phonon, final: 0.706 1/ps
Broadening hbar*rate at injection: 0.00632 eV
Broadening hbar*rate at rung 0: 0.00041 eV
success
```
